**On the formula.** Let $\mathcal T$ be the transmission, $T$ the temperature, $W$ the channel width, $Q$ the areal charge at the barrier top and $u=qV_{ds}/(kT)$. For a pMOS device, $I_d$, $Q$ and $V_{ds}$ are magnitudes, and hole energy increases into the valence band. For nondegenerate holes,

$$I_0=WQv_T\,\frac{\mathcal T(1-e^{-u})}{2-\mathcal T+\mathcal T e^{-u}},\qquad v_T=\sqrt{\frac{2kT}{\pi m}} .$$

The assumption examined here is "nondegenerate".

**On the denominator.** Take one parabolic, isotropic, spin-degenerate subband of mass $m$. Let $\mathcal T$ be the same for all states and both directions, and let reflection reverse only the velocity along the channel. States moving towards the drain have the source occupancy $f_s$. Those moving back have $(1-\mathcal T)f_s+\mathcal T f_d$. The charge adds the two groups and the current subtracts them:

$$\frac{Q}{q}=\frac N2\left[(2-\mathcal T)F_0(\eta)+\mathcal T F_0(\eta-u)\right],$$

$$I_d=\frac{WqNv_T\mathcal T}{2}\left[F_{1/2}(\eta)-F_{1/2}(\eta-u)\right].$$

Here $N=mkT/(\pi\hbar^2)$, $\eta$ is the source Fermi level measured from the subband edge in units of $kT$, and $F_j$ is the Fermi–Dirac integral with prefactor $1/\Gamma(j+1)$.

**Where the assumption enters.** It enters twice, as $F_0\to e^\eta$ in the charge and $F_{1/2}\to e^\eta$ in the current. The factor $e^\eta$ then cancels from $I_d/Q$, which gives $I_0$.

**The first correction.** Write $z=e^\eta$, $a=e^{-u}$, $\nu=Q/(qN)$ and $D_n=2-\mathcal T+\mathcal T a^n$. To second order in $z$,

$$F_0=z-\frac{z^2}{2},\qquad F_{1/2}=z-\frac{z^2}{2\sqrt2}.$$

Fixed charge requires $2\nu=D_1z-D_2z^2/2$, hence

$$z=\frac{2\nu}{D_1}\left(1+\frac{\nu D_2}{D_1^2}\right)+O(\nu^3).$$

Inserting this in the current gives

$$\frac{I_d}{I_0}=1+\frac{\nu}{D_1}\left[\frac{D_2}{D_1}-\frac{1+a}{\sqrt2}\right]+O(\nu^2).$$

**On its sign.** With $s=\sqrt2-1$, the first-order term equals

$$\delta=\nu\,\frac{s\mathcal T a^2-2a+s(2-\mathcal T)}{\sqrt2\,D_1^2}.$$

In saturation ($a\to0$) it is $\nu(1-1/\sqrt2)/(2-\mathcal T)$, an increase. For $u\to0$ it is $-\nu(\sqrt2-1)/2$, a decrease. The numerator falls steadily between $a=0$ and $a=1$, so the sign changes once, at

$$a_\times=\frac{1-\sqrt{1-s^2\mathcal T(2-\mathcal T)}}{s\mathcal T}.$$

**Size in a germanium nanosheet pMOS model.** At 300 K, take an assumed hole mass of 0.2 free-electron masses and an assumed transmission of 0.6. Then $N$ is 2.16 × 10¹² cm⁻², and the sign changes at $V_{ds}$ = 31.0 mV. The table gives the change relative to $I_0$ for two assumed hole densities $Q/q$, which count all the charge per unit of the width $W$. The last column solves the two Fermi–Dirac equations without expansion.

| $Q/q$ (cm⁻²) | $V_{ds}$ (V) | $\delta$ (%) | full change (%) |
|---|---|---|---|
| 5 × 10¹¹ | 0.5 | 4.8 | 4.9 |
| 5 × 10¹¹ | 0.01 | -3.3 | -3.3 |
| 5 × 10¹² | 0.5 | 48.4 | 51.2 |
| 5 × 10¹² | 0.01 | -33.3 | -28.5 |

At the higher density $\nu$ is 2.31. This exceeds 1, so the small-$\nu$ premise of the expansion is not met and the full change is the model's answer.